# Prange–Nee roughness scattering and mobility at a displaced hard wall: test program

```python
"""Roughness scattering at a displaced hard wall, and its mobility limit.

Result under test: an electron in z > D(r), potential energy V(z) fixed in space,
has the on-shell matrix element  W * D_q / A,  W = hbar^2/(2 mz) psi_m'(0) psi_n'(0),
and W = <dV/dz> = e F within a subband.  For short-correlated, unscreened roughness
    mobility = hbar^3 / (pi m^2 e F^2 rms^2 corr^2).
mz: confinement mass, m: in-plane mass, F: mean field, rms: roughness height,
corr: length in the Gaussian correlation rms^2 exp(-r^2/corr^2).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros, ive, j0

hbar, e, me, kB, eps0 = const.hbar, const.e, const.m_e, const.k, const.epsilon_0
nm = 1e-9
zeros = -ai_zeros(12)[0]


# ---------- one-dimensional well with a hard wall at a chosen position ----------
def solve_well(wall, far, potential, kinetic, size=80):
    """Sine-basis diagonalization; kinetic = hbar^2/(2 mz)."""
    node, weight = np.polynomial.legendre.leggauss(300)
    length = far - wall
    z = wall + 0.5 * length * (node + 1)
    w = 0.5 * length * weight
    p = np.arange(1, size + 1) * np.pi / length
    basis = np.sqrt(2 / length) * np.sin(np.outer(p, z - wall))
    slope = np.sqrt(2 / length) * p[:, None] * np.cos(np.outer(p, z - wall))
    ham = np.diag(kinetic * p**2) + (basis * (w * potential(z))) @ basis.T
    energy, vec = np.linalg.eigh(ham)
    wall_slope = vec.T @ (np.sqrt(2 / length) * p)
    return energy, vec.T @ basis, vec.T @ slope, wall_slope, z, w


def curved(z):
    return z + 0.15 * z**2


energy, psi, dpsi, wall_slope, z, w = solve_well(0.0, 12.0, curved, 1.0)
shift = 1e-3
up = solve_well(shift, 12.0, curved, 1.0)[0]
down = solve_well(-shift, 12.0, curved, 1.0)[0]
force = 1 + 0.3 * z
for i in range(3):
    derivative = (up[i] - down[i]) / (2 * shift)
    assert abs(derivative / wall_slope[i]**2 - 1) < 1e-3
    assert abs(derivative / np.sum(w * force * psi[i]**2) - 1) < 1e-3
    for j in range(3):
        left = np.sum(w * psi[i] * force * psi[j])
        gradient = np.sum(w * psi[i] * dpsi[j])
        right = wall_slope[i] * wall_slope[j] - (energy[i] - energy[j]) * gradient
        assert abs(left - right) < 2e-3


# ---------- corrugated wall: match Airy waves on the true boundary ----------
def corrugated_splitting(k0, period_k, amplitude, mass_ratio, centre):
    """Level splitting / amplitude for V = z, hbar^2/(2 mz) = 1, wall = amp cos(Gx)."""
    order = np.arange(-4, 4)
    x = 2 * np.pi * (np.arange(64) + 0.5) / 64
    wall = amplitude * np.cos(x)

    def determinant(total):
        s = total - mass_ratio * (k0 + order * period_k)**2
        value, slope = airy(-s)[:2]
        wave = airy(wall[:, None] - s)[0] / np.hypot(value, slope)
        matrix = [[np.mean(np.cos((a - b) * x) * wave[:, i])
                   for i, b in enumerate(order)] for a in order]
        return np.linalg.det(np.array(matrix))

    grid = np.linspace(centre - 1.5 * amplitude, centre + 1.5 * amplitude, 62)
    values = [determinant(t) for t in grid]
    roots = [brentq(determinant, grid[i], grid[i + 1], xtol=1e-13)
             for i in range(61) if values[i] * values[i + 1] < 0]
    assert len(roots) == 2
    return (roots[1] - roots[0]) / amplitude


ratio_test = 0.8
k_low = 0.7
split_intra = corrugated_splitting(k_low, 2 * k_low, 0.01, ratio_test,
                                   zeros[0] + ratio_test * k_low**2)
k_high = np.sqrt(k_low**2 + (zeros[1] - zeros[0]) / ratio_test)
split_inter = corrugated_splitting(k_high, k_high + k_low, 0.01, ratio_test,
                                   zeros[0] + ratio_test * k_high**2)
assert abs(split_intra - 1) < 5e-3      # remaining terms are second order
assert abs(split_inter - 1) < 5e-3


# ---------- roughness spectra, from the correlation functions ----------
def gauss_spectrum(q, rms, corr):
    return np.pi * rms**2 * corr**2 * np.exp(-(q * corr)**2 / 4)


def exp_spectrum(q, rms, corr):
    return np.pi * rms**2 * corr**2 / (1 + (q * corr)**2 / 2)**1.5


for q in (0.0, 0.8, 2.0):
    g = quad(lambda r: 2 * np.pi * r * j0(q * r) * np.exp(-r**2), 0, 9)[0]
    x = quad(lambda r: 2 * np.pi * r * j0(q * r) * np.exp(-np.sqrt(2) * r),
             0, 30, limit=300)[0]
    assert abs(g - gauss_spectrum(q, 1, 1)) < 1e-7
    assert abs(x - exp_spectrum(q, 1, 1)) < 1e-7

# ---------- golden-rule rate by an explicit sum over box states (hbar=m=1) ----------
box, k_in, width = 600.0, 0.5, 0.01
n = np.arange(-80, 81) * 2 * np.pi / box
kx, ky = np.meshgrid(n, n)
kout = np.hypot(kx, ky)
delta = np.exp(-((kout**2 - k_in**2) / 2 / width)**2 / 2)
delta /= width * np.sqrt(2 * np.pi)
cosine = kx / np.maximum(kout, 1e-12)
q_box = np.hypot(kx - k_in, ky)
rate_sum = 2 * np.pi / box**2 * np.sum(
    gauss_spectrum(q_box, 1.0, 1.5) * (1 - cosine) * delta)
a = (k_in * 1.5)**2 / 2
rate_formula = np.pi * 1.5**2 * (ive(0, a) - ive(1, a))
assert abs(rate_sum / rate_formula - 1) < 3e-3   # finite energy width

# ---------- example inputs: rough typical 4H-SiC / SiO2 values ----------
temperature, field, sheet = 300.0, 1e8, 1e15
rms, corr = 0.2 * nm, 1.0 * nm
mass_z, mass_a, mass_b = 0.33 * me, 0.31 * me, 0.58 * me
mass = np.sqrt(mass_a * mass_b)
eps_s, eps_ox, bending = 10.0, 3.9, 2.8
barrier, mass_ox, gap = 2.7 * e, 0.4 * me, 3.2 * e
lattice, trap_sheet, breakdown = 0.31 * nm, 5e15, 3e8
deform, density, sound = 15 * e, 3200.0, 13000.0
thermal = kB * temperature
k_thermal = np.sqrt(2 * mass * thermal) / hbar


def mobility(power):
    """Nondegenerate mobility; power(q) = squared matrix element times area."""
    x, wx = np.polynomial.laguerre.laggauss(40)
    theta = (np.arange(400) + 0.5) * np.pi / 400
    q = 2 * k_thermal * np.sqrt(x)[:, None] * np.sin(theta / 2)
    rate = mass / hbar**3 * np.mean(power(q) * (1 - np.cos(theta)), axis=1)
    return e / mass * np.sum(wx * x / rate)


def short_mobility(f, height, length):
    return hbar**3 / (np.pi * mass**2 * e * f**2 * height**2 * length**2)


# Final law: obtain W by moving the wall in a numerical well, at several fields.
kin = hbar**2 / (2 * mass_z) / e / nm**2
fields = np.array([0.5e8, 1e8, 2e8])
numerical, wall_forces = [], []
for f in fields:
    step = f * nm
    far = 13 * (kin / step)**(1 / 3)
    hi = solve_well(0.01, far, lambda s: step * s, kin)[0][0]
    lo = solve_well(-0.01, far, lambda s: step * s, kin)[0][0]
    wall_force = (hi - lo) / 0.02 * e / nm
    wall_forces.append(wall_force)
    numerical.append(mobility(
        lambda q: wall_force**2 * gauss_spectrum(q, rms, 0.02 * nm)))
    assert abs(numerical[-1] / short_mobility(f, rms, 0.02 * nm) - 1) < 2e-3
exponent = np.polyfit(np.log(fields), np.log(numerical), 1)[0]
assert abs(exponent + 2) < 1e-3

mu_short = short_mobility(field, rms, corr)
mu_gauss = mobility(lambda q: (e * field)**2 * gauss_spectrum(q, rms, corr))
mu_exp = mobility(lambda q: (e * field)**2 * exp_spectrum(q, rms, corr))
small = 0.1 * nm
excess = mobility(lambda q: (e * field)**2 * gauss_spectrum(q, rms, small)) \
    / short_mobility(field, rms, small) - 1
assert abs(excess / (3 * mass * thermal * small**2 / hbar**2) - 1) < 0.03

# ---------- moving dielectric boundary: check both boundary conditions ----------
contrast = (eps_s - eps_ox) / (eps_s + eps_ox)


def boundary_residual(amp):
    x = np.linspace(0, 2 * np.pi, 101)
    height, slope = amp * np.cos(x), -amp * np.sin(x)
    r = eps_s / eps_ox
    ws = contrast * amp * np.exp(-height)
    wo = -r * contrast * amp * np.exp(height)
    jump = height + ws * np.cos(x) - r * height - wo * np.cos(x)
    normal_s = eps_s * (1 - ws * np.cos(x) + slope * ws * np.sin(x))
    normal_o = eps_ox * (r + wo * np.cos(x) + slope * wo * np.sin(x))
    return np.max(np.abs(jump)), np.max(np.abs(normal_s - normal_o))


for coarse, fine in zip(boundary_residual(0.01), boundary_residual(0.005)):
    assert 3.8 < coarse / fine < 4.2    # first-order part must cancel


# ---------- neglected effects, for the example's own numbers ----------
def ground_state(f):
    scale = (hbar**2 / (2 * mass_z * e * f))**(1 / 3)
    node, weight = np.polynomial.legendre.leggauss(300)
    u, wu = 6.5 * (node + 1), 6.5 * weight
    prob = airy(u - zeros[0])[0]**2
    return scale, u * scale, wu * scale, prob / np.sum(wu * prob) / scale


scale, zz, wz, prob = ground_state(field)
level_unit = e * field * scale
mean_z = np.sum(wz * zz * prob)
eps_mean = eps0 * (eps_s + eps_ox) / 2
q_screen = e**2 * sheet / (2 * eps_mean * thermal)


def decay_mean(q, f):
    _, zf, wf, pf = ground_state(f)
    table = np.linspace(0, 20 / nm, 1200)
    return np.interp(q, table, np.exp(-np.outer(table, zf)) @ (wf * pf))


def rough_full(f):
    return mobility(lambda q: (e * f)**2 * gauss_spectrum(q, rms, corr)
                    * (1 + contrast * decay_mean(q, f))**2 / (1 + q_screen / q)**2)


mu_screen = mobility(lambda q: (e * field)**2 * gauss_spectrum(q, rms, corr)
                     / (1 + q_screen / q)**2)
mu_diel = mobility(lambda q: (e * field)**2 * gauss_spectrum(q, rms, corr)
                   * (1 + contrast * decay_mean(q, field))**2)
mu_full, mu_full_half = rough_full(field), rough_full(field / 2)
full_exponent = np.log(mu_full / mu_full_half) / np.log(2)
mu_trap = mobility(lambda q: trap_sheet * (e**2 / (2 * eps_mean * q)
                                           * decay_mean(q, field))**2)
phonon_power = deform**2 * thermal / (density * sound**2) * np.sum(wz * prob**2)
mu_phonon = mobility(lambda q: phonon_power + 0 * q)
image = contrast * e**2 / (16 * np.pi * eps0 * eps_s) * np.sum(wz * prob / zz**2)

levels = (zeros - zeros[0]) * level_unit / thermal
grid = (np.arange(40000) + 0.5) * 1e-3
open_count = np.sum(grid[:, None] > levels, axis=1)
flow = np.sum(np.maximum(grid[:, None] - levels, 0), axis=1)
subband_ratio = np.sum(flow * np.exp(-grid) / open_count) * 1e-3 \
    / np.sum(np.exp(-levels))
mass_cond = 2 / (1 / mass_a + 1 / mass_b)
valley_q = 2 * np.pi / (np.sqrt(3) * lattice)
valley_gauss = gauss_spectrum(valley_q, 1, corr) / gauss_spectrum(0, 1, corr)
valley_exp = exp_spectrum(valley_q, 1, corr) / exp_spectrum(0, 1, corr)


def leak_match(s):
    value, slope = airy(-s)[:2]
    kappa = np.sqrt(2 * mass_ox * (barrier - s * level_unit)) / hbar
    return slope / scale / mass_z - kappa * value / mass_ox


s_leak = brentq(leak_match, 1.02, zeros[0])
kappa = np.sqrt(2 * mass_ox * (barrier - s_leak * level_unit)) / hbar
outside = airy(-s_leak)[0]**2 / (2 * kappa)
inside = scale * quad(lambda u: airy(u - s_leak)[0]**2, 0, 14)[0]
penetration = outside / (outside + inside)
depletion = eps0 * eps_s * field / e - sheet / 2
doping = depletion**2 * e / (2 * eps0 * eps_s * bending)
degeneracy = sheet / (3 * mass * thermal / (np.pi * hbar**2))
tau = mass * mu_short / e
k_unit = k_thermal * scale
split_real = corrugated_splitting(k_unit, 2 * k_unit, np.sqrt(2) * rms / scale,
                                  mass_z / mass,
                                  zeros[0] + mass_z / mass * k_unit**2)
tunnel = 2 * quad(lambda s: np.sqrt(2 * mass_z * e * field * s * nm) / hbar * nm,
                  0, gap / (e * field) / nm)[0]


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


cm2 = 1e4
show("Test splitting / first order, same subband", split_intra, form=".5f")
show("Test splitting / first order, two subbands", split_inter, form=".5f")
show("Box-sum rate / formula", rate_sum / rate_formula, form=".5f")
show("Field exponent of mobility, short limit", exponent, form=".5f")
show("Temperature", temperature, "K")
show("Mean field F", field / 1e8, "MV/cm")
show("Electron sheet density", sheet / 1e4, "cm^-2")
show("Roughness height", rms / nm, "nm")
show("Correlation length", corr / nm, "nm")
print(f"Masses z, a, b: {mass_z/me:.2f}, {mass_a/me:.2f}, {mass_b/me:.2f} m_e")
show("In-plane mass m", mass / me, "m_e")
print(f"Relative permittivities SiC, SiO2: {eps_s:.1f}, {eps_ox:.1f}")
show("Ground level above well bottom", zeros[0] * level_unit / e, "eV")
show("First subband gap", (zeros[1] - zeros[0]) * level_unit / e, "eV")
show("Mean distance from wall", mean_z / nm, "nm")
show("Wall force W from moved wall", wall_forces[1] / e * nm, "eV/nm", ".5f")
show("W times roughness height", e * field * rms / e * 1e3, "meV")
show("Momentum lifetime, short limit", tau * 1e15, "fs")
show("MOBILITY, short limit", mu_short * cm2, "cm2/Vs")
show("Same at 0.5 MV/cm", short_mobility(field / 2, rms, corr) * cm2, "cm2/Vs")
show("Thermal wavenumber times corr. length", k_thermal * corr)
show("Mobility, finite length, Gaussian", mu_gauss * cm2, "cm2/Vs")
show("Mobility, finite length, exponential", mu_exp * cm2, "cm2/Vs")
show("Screening wavenumber", q_screen * nm, "nm^-1")
show("Gaussian + zero-thickness screening", mu_screen * cm2, "cm2/Vs")
show("Dielectric contrast factor", contrast)
show("Gaussian + moving dielectric boundary", mu_diel * cm2, "cm2/Vs")
show("Gaussian + screening + dielectric", mu_full * cm2, "cm2/Vs")
show("Its field exponent, 0.5 to 1 MV/cm", full_exponent)
show("Image force / eF", image / (e * field))
show("Mobility ratio with upper subbands", subband_ratio, form=".5f")
show("Mobility ratio with anisotropic mass", mass / mass_cond)
print(f"Intervalley spectrum / S(0), Gauss, exp: {valley_gauss:.2g}, {valley_exp:.2g}")
print(f"Barrier: {barrier/e:.1f} eV; oxide mass: {mass_ox/me:.1f} m_e")
show("Probability inside oxide", penetration)
show("Band bending", bending, "V")
show("Required acceptor density", doping / 1e6, "cm^-3")
show("Mean distance / depletion width", mean_z * doping / depletion)
show("Sheet density / thermal state density", degeneracy)
show("Rms wall slope, Gaussian", 2 * rms / corr)
show("Splitting / first order at example height", split_real)
show("Level broadening hbar/tau / kT", hbar / tau / thermal)
show("Field / rough breakdown field", field / breakdown)
show("Oxide field", eps_s / eps_ox * field / 1e8, "MV/cm")
print(f"Band gap: {gap/e:.1f} eV; interband tunnel exponent: {tunnel:.4g}")
show("Interface charge density", trap_sheet / 1e4, "cm^-2")
show("Interface-charge mobility, unscreened", mu_trap * cm2, "cm2/Vs")
print(f"Phonon inputs: {deform/e:.0f} eV, {density/1e3:.1f} g/cm3, {sound/1e3:.0f} km/s")
show("Acoustic-phonon mobility", mu_phonon * cm2, "cm2/Vs")
print("success")
```

Output:

```
Test splitting / first order, same subband: 0.99999
Test splitting / first order, two subbands: 0.99994
Box-sum rate / formula: 1.00024
Field exponent of mobility, short limit: -2.00000
Temperature: 300 K
Mean field F: 1 MV/cm
Electron sheet density: 1e+11 cm^-2
Roughness height: 0.2 nm
Correlation length: 1 nm
Masses z, a, b: 0.33, 0.31, 0.58 m_e
In-plane mass m: 0.424 m_e
Relative permittivities SiC, SiO2: 10.0, 3.9
Ground level above well bottom: 0.2453 eV
First subband gap: 0.1836 eV
Mean distance from wall: 1.635 nm
Wall force W from moved wall: 0.10000 eV/nm
W times roughness height: 20 meV
Momentum lifetime, short limit: 94.13 fs
MOBILITY, short limit: 390.4 cm2/Vs
Same at 0.5 MV/cm: 1562 cm2/Vs
Thermal wavenumber times corr. length: 0.5364
Mobility, finite length, Gaussian: 617.8 cm2/Vs
Mobility, finite length, exponential: 952.2 cm2/Vs
Screening wavenumber: 0.05036 nm^-1
Gaussian + zero-thickness screening: 680.3 cm2/Vs
Dielectric contrast factor: 0.4388
Gaussian + moving dielectric boundary: 515.8 cm2/Vs
Gaussian + screening + dielectric: 567.8 cm2/Vs
Its field exponent, 0.5 to 1 MV/cm: -2.062
Image force / eF: 0.1615
Mobility ratio with upper subbands: 0.99624
Mobility ratio with anisotropic mass: 1.049
Intervalley spectrum / S(0), Gauss, exp: 1.4e-15, 0.0017
Barrier: 2.7 eV; oxide mass: 0.4 m_e
Probability inside oxide: 0.004307
Band bending: 2.8 V
Required acceptor density: 9.691e+17 cm^-3
Mean distance / depletion width: 0.02894
Sheet density / thermal state density: 0.007279
Rms wall slope, Gaussian: 0.4
Splitting / first order at example height: 0.999
Level broadening hbar/tau / kT: 0.2705
Field / rough breakdown field: 0.3333
Oxide field: 2.564 MV/cm
Band gap: 3.2 eV; interband tunnel exponent: 224.6
Interface charge density: 5e+11 cm^-2
Interface-charge mobility, unscreened: 520.1 cm2/Vs
Phonon inputs: 15 eV, 3.2 g/cm3, 13 km/s
Acoustic-phonon mobility: 715.5 cm2/Vs
success
```
